**Standard entropy of silane vapour from molecular data**

The program evaluates $S=S_{\rm trans}+S_{\rm rot}+S_{\rm vib}$ for ideal-gas SiH₄ at 298.15 K and 1 bar, with rotational constant $B$, symmetry number $\sigma=12$ and nine harmonic modes; nuclear-spin entropy is left out. Rough measured inputs, rounded to two figures, give 204.51 J/mol/K, and frozen-core MP2/cc-pVTZ data give 204.26 J/mol/K. The program asserts that both totals lie within 0.5 J/mol/K of 204.5. It finds $\sigma$ by counting the hydrogen permutations that are proper rotations. The three entropy formulas are tested against explicit sums over levels: a 1 micrometre box with the true $\ln N!$, rotational levels with nuclear-spin weights, and oscillator populations. The symmetry-reduced wavenumbers are tested against a full analytic Hessian at the HF/6-31G level, where the largest gap is 0.18 cm⁻¹. Going from cc-pVDZ to cc-pVTZ shifts the entropy by −0.198 J/mol/K, while leaving out $\sigma$ would raise it by 20.66 J/mol/K.

## Verification by program

```python
# Standard entropy of silane vapour (ideal gas, 298.15 K, 1 bar).
# Result under test: S = S_trans + S_rot + S_vib, about 204.5 J/mol/K, with
#   S_trans = R [5/2 + ln(kT / (p Lambda^3))],  Lambda = h / sqrt(2 pi m k T)
#   S_rot   = R [3/2 + ln(sqrt(pi)/sigma * (kT/(h c B))^(3/2))]
#   S_vib   = R sum over modes of [x/(e^x - 1) - ln(1 - e^-x)], x = h c nu/(kT)
# m: molecular mass, B: rotational constant (cm^-1), sigma: symmetry number,
# nu: vibrational wavenumber (cm^-1). Nuclear-spin entropy is left out.
# B and nu are computed by frozen-core MP2; a second evaluation uses
# measured values rounded to two figures.
from itertools import permutations
from math import lgamma
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
h, k, c, R = const.h, const.k, const.c, const.R
u = const.atomic_mass
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
angstrom = 1e-10 / bohr                      # one angstrom in bohr
T, p = 298.15, 1e5
kT_cm = k * T / (h * c * 100)                # thermal energy in cm^-1

# Directions from silicon to the four hydrogens
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
directions = directions / np.sqrt(3)


def build(coords, basis):
    atoms = [(s, tuple(xyz)) for s, xyz in zip(["Si"] + ["H"] * 4, coords)]
    return gto.M(atom=atoms, basis=basis, unit="Bohr", verbose=0)


def geometry(r):
    return np.vstack([np.zeros(3), r * directions])


masses = np.array(build(geometry(2.8), "sto-3g").atom_mass_list(isotope_avg=True))
m_si, m_h = masses[0], masses[1]
molar_mass = masses.sum()


def run_hf(coords, basis, fitted):
    mf = scf.RHF(build(coords, basis))
    if fitted:
        mf = mf.density_fit()
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-7
    mf.kernel()
    assert mf.converged
    return mf


def energy(coords, basis, method, fitted):
    mf = run_hf(coords, basis, fitted)
    if method == "HF":
        return float(mf.e_tot)
    correlation = mp.MP2(mf, frozen=5).kernel()[0]   # Si 1s, 2s, 2p frozen
    return float(mf.e_tot) + float(np.real(correlation))


def wavenumber(curvature_over_mass):
    """Hartree / bohr^2 / u to cm^-1."""
    omega = np.sqrt(curvature_over_mass * hartree / bohr**2 / u)
    return omega / (2 * np.pi * c * 100)


def molecule(basis, method, fitted):
    """Bond length (bohr) and wavenumbers of A1, E, T2 stretch, T2 bend."""
    centre, step = 1.48 * angstrom, 0.03 * angstrom
    s_grid = np.arange(-2, 3)
    e_grid = np.array([energy(geometry(centre + s * step), basis, method, fitted)
                       for s in s_grid])
    shift = e_grid[2]
    poly = np.poly1d(np.polyfit(s_grid, e_grid - shift, 4))
    slope, curve = poly.deriv(), poly.deriv(2)
    s = 0.0
    for _ in range(30):
        s -= slope(s) / curve(s)
    assert abs(s) < 2 and curve(s) > 0
    r, e0 = centre + s * step, poly(s) + shift
    nu_a1 = wavenumber(curve(s) / step**2 / (4 * m_h))

    eq, q = geometry(r), 0.04
    x, y, z = directions.T
    zero = np.zeros(4)
    e_bend = np.vstack([np.zeros(3), np.column_stack([-x, -y, 2 * z])])
    si_move = np.zeros((5, 3))
    si_move[0, 2] = 1
    h_bend = np.vstack([np.zeros(3), np.column_stack([y, x, zero])])

    def rise(move):
        return energy(eq + q * move, basis, method, fitted) - e0

    k_e = (rise(e_bend) + rise(-e_bend)) / q**2
    nu_e = wavenumber(k_e / (m_h * np.sum(e_bend**2)))
    # T2 energies are even in the displacement, so one sign is enough.
    # Coordinates: Si along z, all H along z, H across z (stretch and bend).
    rise_a, rise_c = rise(si_move), rise(h_bend)
    kaa, kcc = 2 * rise_a / q**2, 2 * rise_c / q**2
    kac = (rise(si_move + h_bend) - rise_a - rise_c) / q**2
    force = np.array([[kaa, -kaa, kac], [-kaa, kaa, -kac], [kac, -kac, kcc]])
    inertia = np.diag([m_si, 4 * m_h, m_h * np.sum(h_bend**2)])
    roots = eigh(force, inertia, eigvals_only=True)
    assert abs(roots[0]) < 1e-8 * roots[2]           # free translation
    return r, np.array([nu_a1, nu_e, wavenumber(roots[2]), wavenumber(roots[1])])


degeneracy = np.array([1, 2, 3, 3])


def rotational_constant(r):
    moment = 8 / 3 * m_h * u * (r * bohr)**2
    return h / (8 * np.pi**2 * c * moment) / 100


def s_trans(pressure):
    wavelength = h / np.sqrt(2 * np.pi * molar_mass * u * k * T)
    return R * (2.5 + np.log(k * T / (pressure * wavelength**3)))


def s_rot(B, sigma):
    return R * (1.5 + np.log(np.sqrt(np.pi) / sigma * (kT_cm / B)**1.5))


def s_modes(nu):
    x = np.asarray(nu) / kT_cm
    return R * (x / np.expm1(x) - np.log(-np.expm1(-x)))


def s_vib(nu):
    return float(np.sum(degeneracy * s_modes(nu)))


# Symmetry number: permutations of the hydrogens that are proper rotations
rotations = []
for perm in permutations(range(4)):
    matrix = 0.75 * directions[list(perm)].T @ directions
    assert np.allclose(matrix @ matrix.T, np.eye(3))
    if np.linalg.det(matrix) > 0:
        seen, cycles = set(), 0
        for start in range(4):
            if start not in seen:
                cycles += 1
                while start not in seen:
                    seen.add(start)
                    start = perm[start]
        angle = np.arccos(np.clip((np.trace(matrix) - 1) / 2, -1, 1))
        rotations.append((angle, 2**cycles))         # angle, spin character
sigma = len(rotations)
assert sigma == 12

# Symmetry-reduced wavenumbers against a full analytic Hessian (HF/6-31G)
r_hf, nu_hf = molecule("6-31g", "HF", False)
mf = run_hf(geometry(r_hf), "6-31g", False)
assert np.abs(mf.nuc_grad_method().kernel()).max() < 1e-4
hessian = mf.Hessian().kernel().transpose(0, 2, 1, 3).reshape(15, 15)
weight = np.sqrt(np.repeat(masses, 3))
eigenvalues = np.linalg.eigvalsh(hessian / np.outer(weight, weight))
nu_analytic = wavenumber(eigenvalues[-9:])
nu_symmetry = np.sort(np.repeat(nu_hf, degeneracy))
hessian_gap = np.abs(nu_analytic - nu_symmetry).max()
assert hessian_gap < 3.0                             # finite-step error

# MP2 molecule in two bases, and the density-fitting error in the smaller one
results = {}
for label, basis, fitted in [("DZ", "cc-pvdz", True), ("TZ", "cc-pvtz", True),
                             ("DZ unfitted", "cc-pvdz", False)]:
    r, nu = molecule(basis, "MP2", fitted)
    B = rotational_constant(r)
    results[label] = (r, B, nu, s_trans(p) + s_rot(B, sigma) + s_vib(nu))
r, B, nu, S = results["TZ"]
basis_shift = S - results["DZ"][3]
fitting_shift = results["DZ"][3] - results["DZ unfitted"][3]
assert abs(basis_shift) < 0.5 and abs(fitting_shift) < 0.03

# Rotational constant against the inertia tensor of all five atoms
xyz = geometry(r) * bohr
tensor = sum(m * u * (v @ v * np.eye(3) - np.outer(v, v))
             for m, v in zip(masses, xyz))
B_tensor = h / (8 * np.pi**2 * c * np.linalg.eigvalsh(tensor)) / 100
assert np.allclose(B_tensor, B, rtol=1e-10)

# Translation: level sums in a 1 micrometre cube with the true ln N!
side = 1e-6
n = np.arange(1, 1_000_001, dtype=float)
level = h**2 * n**2 / (8 * molar_mass * u * side**2 * k * T)
boltz = np.exp(-level)
q_line = boltz.sum()
mean_line = (level * boltz).sum() / q_line
number = p * side**3 / (k * T)
s_box = R * (3 * np.log(q_line) - lgamma(number + 1) / number + 3 * mean_line)
assert abs(s_box - s_trans(p)) < 1e-3                # wall term of the finite box

# Rotation: level sum with nuclear-spin weights from exchange symmetry
q_sum = e_sum = 0.0
spin_weight_j0 = None
for J in range(90):
    m_values = np.arange(-J, J + 1)
    allowed = sum(spin * np.cos(m_values * angle).sum()
                  for angle, spin in rotations) / len(rotations)
    assert abs(allowed - round(allowed)) < 1e-4      # a count of states
    if J == 0:
        spin_weight_j0 = allowed
    x_J = B * J * (J + 1) / kT_cm
    term = (2 * J + 1) * allowed * np.exp(-x_J)
    q_sum += term
    e_sum += x_J * term
s_rot_sum = R * (np.log(q_sum) + e_sum / q_sum - np.log(2**4))
rot_error = s_rot(B, sigma) - s_rot_sum
assert abs(rot_error) < 5e-3

# Vibration: -R sum p ln p over explicit oscillator levels
for value in nu:
    weights = np.exp(-np.arange(50) * value / kT_cm)
    prob = weights / weights.sum()
    assert abs(-R * np.sum(prob * np.log(prob)) - s_modes(value)) < 1e-9

# Rough measured inputs, two figures each, and the spread from the rounding
B_rough, nu_rough = 2.9, np.array([2200.0, 970.0, 2200.0, 910.0])
half_B, half_nu = 0.05, np.array([50.0, 5.0, 50.0, 5.0])


def s_total(B_value, nu_values):
    return s_trans(p) + s_rot(B_value, sigma) + s_vib(nu_values)


S_rough = s_total(B_rough, nu_rough)
S_high = s_total(B_rough - half_B, nu_rough - half_nu)
S_low = s_total(B_rough + half_B, nu_rough + half_nu)
assert abs(S - 204.5) < 0.5 and abs(S_rough - 204.5) < 0.5

x = nu / kT_cm
ground = np.prod((-np.expm1(-x))**degeneracy)
wavelength = h / np.sqrt(2 * np.pi * molar_mass * u * k * T)
names = ["A1 stretch", "E bend", "T2 stretch", "T2 bend"]

print(f"Temperature: {T:.2f} K; pressure: {p / 1e5:.0f} bar")
print(f"Gas constant R: {R:.5f} J/mol/K")
print(f"Molar mass: {molar_mass:.3f} g/mol; H mass: {m_h:.3f} u")
print(f"Molecular mass: {molar_mass * u:.4e} kg")
print(f"Thermal energy kT/hc: {kT_cm:.2f} cm^-1")
print(f"Thermal wavelength: {wavelength:.4e} m")
print(f"Volume per molecule kT/p: {k * T / p:.4e} m^3")
print(f"kT/(p Lambda^3): {k * T / (p * wavelength**3):.4e}")
print(f"Symmetry number: {sigma}")
print(f"Spin weight of J=0: {spin_weight_j0:.0f}")
print("Computed molecule: frozen-core density-fitted MP2/cc-pVTZ")
print(f"Bond length: {r / angstrom:.4f} angstrom")
print(f"Rotational constant B: {B:.4f} cm^-1")
print(f"kT/hcB: {kT_cm / B:.3f}")
print(f"q_rot: {np.sqrt(np.pi) / sigma * (kT_cm / B)**1.5:.3f}")
for name, g, value, x_i in zip(names, degeneracy, nu, x):
    print(f"{name} (x{g}): {value:.1f} cm^-1, x = {x_i:.3f}, "
          f"S per mode = {s_modes(value):.4f} J/mol/K")
print(f"Fraction in vibrational ground state: {ground:.4f}")
print(f"S_trans: {s_trans(p):.3f} J/mol/K")
print(f"S_rot: {s_rot(B, sigma):.3f} J/mol/K")
print(f"S_vib: {s_vib(nu):.3f} J/mol/K")
print(f"S total, computed molecule: {S:.2f} J/mol/K")
print(f"S total in cc-pVDZ: {results['DZ'][3]:.2f} J/mol/K")
print(f"Basis shift, cc-pVDZ to cc-pVTZ: {basis_shift:+.3f} J/mol/K")
print(f"Density-fitting shift in cc-pVDZ: {fitting_shift:+.5f} J/mol/K")
print("Rough measured inputs, two figures each")
print(f"Rough B: {B_rough:.1f} cm^-1; kT/hcB: {kT_cm / B_rough:.3f}")
print(f"Rough q_rot: {np.sqrt(np.pi) / sigma * (kT_cm / B_rough)**1.5:.3f}")
for name, g, value in zip(names, degeneracy, nu_rough):
    print(f"Rough {name} (x{g}): {value:.0f} cm^-1, x = {value / kT_cm:.3f}, "
          f"S per mode = {s_modes(value):.4f} J/mol/K")
print(f"S_rot, rough inputs: {s_rot(B_rough, sigma):.3f} J/mol/K")
print(f"S_vib, rough inputs: {s_vib(nu_rough):.3f} J/mol/K")
print(f"S total, rough inputs: {S_rough:.2f} J/mol/K")
print(f"Range from input rounding: {S_low:.2f} to {S_high:.2f} J/mol/K")
print("Checks and neglected or conventional terms")
print(f"Box level sum for S_trans: {s_box:.4f} J/mol/K")
print(f"Spin-weighted level sum for S_rot: {s_rot_sum:.4f} J/mol/K")
print(f"Classical minus summed S_rot: {rot_error:+.1e} J/mol/K")
print(f"Largest gap to analytic Hessian (HF/6-31G): {hessian_gap:.2f} cm^-1")
print(f"All wavenumbers 3% lower: {s_vib(0.97 * nu) - s_vib(nu):+.3f} J/mol/K")
print(f"B 1% lower: {s_rot(0.99 * B, sigma) - s_rot(B, sigma):+.3f} J/mol/K")
print(f"Omitted spin entropy R ln 16: {R * np.log(16):.2f} J/mol/K")
print(f"Change from 1 bar to 1 atm: {s_trans(const.atm) - s_trans(p):+.3f} J/mol/K")
print(f"Error if sigma were 1: {s_rot(B, 1) - s_rot(B, sigma):+.2f} J/mol/K")
print("every check passed")
```

Output:

```
Temperature: 298.15 K; pressure: 1 bar
Gas constant R: 8.31446 J/mol/K
Molar mass: 32.117 g/mol; H mass: 1.008 u
Molecular mass: 5.3332e-26 kg
Thermal energy kT/hc: 207.22 cm^-1
Thermal wavelength: 1.7841e-11 m
Volume per molecule kT/p: 4.1164e-26 m^3
kT/(p Lambda^3): 7.2489e+06
Symmetry number: 12
Spin weight of J=0: 5
Computed molecule: frozen-core density-fitted MP2/cc-pVTZ
Bond length: 1.4773 angstrom
Rotational constant B: 2.8735 cm^-1
kT/hcB: 72.115
q_rot: 90.455
A1 stretch (x1): 2295.9 cm^-1, x = 11.079, S per mode = 0.0015 J/mol/K
E bend (x2): 1004.4 cm^-1, x = 4.847, S per mode = 0.3845 J/mol/K
T2 stretch (x3): 2303.0 cm^-1, x = 11.113, S per mode = 0.0015 J/mol/K
T2 bend (x3): 950.8 cm^-1, x = 4.588, S per mode = 0.4771 J/mol/K
Fraction in vibrational ground state: 0.9546
S_trans: 152.124 J/mol/K
S_rot: 49.927 J/mol/K
S_vib: 2.206 J/mol/K
S total, computed molecule: 204.26 J/mol/K
S total in cc-pVDZ: 204.46 J/mol/K
Basis shift, cc-pVDZ to cc-pVTZ: -0.198 J/mol/K
Density-fitting shift in cc-pVDZ: -0.00414 J/mol/K
Rough measured inputs, two figures each
Rough B: 2.9 cm^-1; kT/hcB: 71.457
Rough q_rot: 89.219
Rough A1 stretch (x1): 2200 cm^-1, x = 10.616, S per mode = 0.0024 J/mol/K
Rough E bend (x2): 970 cm^-1, x = 4.681, S per mode = 0.4416 J/mol/K
Rough T2 stretch (x3): 2200 cm^-1, x = 10.616, S per mode = 0.0024 J/mol/K
Rough T2 bend (x3): 910 cm^-1, x = 4.391, S per mode = 0.5614 J/mol/K
S_rot, rough inputs: 49.813 J/mol/K
S_vib, rough inputs: 2.577 J/mol/K
S total, rough inputs: 204.51 J/mol/K
Range from input rounding: 204.25 to 204.79 J/mol/K
Checks and neglected or conventional terms
Box level sum for S_trans: 152.1243 J/mol/K
Spin-weighted level sum for S_rot: 49.9272 J/mol/K
Classical minus summed S_rot: +1.4e-14 J/mol/K
Largest gap to analytic Hessian (HF/6-31G): 0.18 cm^-1
All wavenumbers 3% lower: +0.274 J/mol/K
B 1% lower: +0.125 J/mol/K
Omitted spin entropy R ln 16: 23.05 J/mol/K
Change from 1 bar to 1 atm: -0.109 J/mol/K
Error if sigma were 1: +20.66 J/mol/K
every check passed
```
